# Zero-field splitting from dipole coupling, and when cubic symmetry removes it: a numerical check

```python
"""
Result under test: for two electrons in a spin triplet, the first-order magnetic
dipole coupling is S.D.S with
    D_ij = (C/2) < (r^2 delta_ij - 3 r_i r_j) / r^5 >,  C = mu0 g^2 muB^2 / (4 pi),
r being the vector between the electrons.  D is traceless, and it vanishes for an
orbitally nondegenerate triplet in cubic symmetry, but not for each component of
an orbitally degenerate one.
Model orbitals are sums of Gaussian lobes exp(-|r-A|^2/(4 sigma^2)) on sites A.
A spatial pair function is sum_ab pair[a,b] lobe_a(1) lobe_b(2).
Lengths are in nm; energies are divided by h and given in GHz.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erf

rng = np.random.default_rng(12345)
g_factor = abs(const.physical_constants["electron g factor"][0])
mu_B = const.physical_constants["Bohr magneton"][0]
C = const.mu_0 / (4 * np.pi) * (g_factor * mu_B)**2 / const.h * 1e27 / 1e9
identity = np.eye(3)


def wedge(u, v):
    """Antisymmetric pair function from two orbitals."""
    return np.outer(u, v) - np.outer(v, u)


def damping(x):
    """Reduction of the point-dipole tensor by the Gaussian spread."""
    return erf(x) - 2 / np.sqrt(np.pi) * np.exp(-x*x) * (x + 2*x**3/3)


def lobe_tensor(d, sigma):
    length = np.linalg.norm(d)
    if length < 1e-10:
        return np.zeros((3, 3))
    n = d / length
    return (identity - 3*np.outer(n, n)) * damping(length/(2*sigma)) / length**3


def matrix_element(sites, bra, ket, sigma):
    """Overlap, dipole tensor and contact density between two pair functions."""
    norm, tensor, contact = 0.0, np.zeros((3, 3)), 0.0
    for a, b in np.argwhere(np.abs(bra) > 1e-14):
        for c, e in np.argwhere(np.abs(ket) > 1e-14):
            gap2 = np.sum((sites[a]-sites[c])**2) + np.sum((sites[b]-sites[e])**2)
            weight = bra[a, b] * ket[c, e] * np.exp(-gap2/(8*sigma**2))
            d = (sites[a] + sites[c] - sites[b] - sites[e]) / 2
            norm += weight
            tensor += weight * lobe_tensor(d, sigma)
            contact += weight * np.exp(-d @ d/(4*sigma**2)) / (4*np.pi*sigma**2)**1.5
    return norm, tensor, contact


def D_tensor(sites, pair, sigma):
    norm, tensor, _ = matrix_element(sites, pair, pair, sigma)
    return C / 2 * tensor / norm


def axial_D(sites, pair, sigma, axis):
    return 1.5 * axis @ D_tensor(sites, pair, sigma) @ axis


def monte_carlo_D(sites, pair, sigma, axis, batches=20, size=100000):
    """Axial D from the six-dimensional integral over the wavefunction itself."""
    values = []
    for _ in range(batches):
        points, amplitudes = [], []
        for _electron in range(2):
            p = sites[rng.integers(len(sites), size=size)]
            p = p + sigma * rng.standard_normal((size, 3))
            points.append(p)
            amplitudes.append(np.array(
                [np.exp(-np.sum((p-s)**2, axis=1)/(4*sigma**2)) for s in sites]))
        psi = np.sum((pair.T @ amplitudes[0]) * amplitudes[1], axis=0)
        sampling = np.mean(amplitudes[0]**2, axis=0) * np.mean(amplitudes[1]**2, axis=0)
        weight = psi**2 / sampling
        r = points[0] - points[1]
        r2 = np.sum(r*r, axis=1)
        kernel = (r2 - 3*(r @ axis)**2) / r2**2.5
        values.append(0.75 * C * np.mean(weight*kernel) / np.mean(weight))
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(batches)


# --- Spin reduction, tested with the two-electron spin matrices ---
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
s1 = [np.kron(p/2, np.eye(2)) for p in pauli]
s2 = [np.kron(np.eye(2), p/2) for p in pauli]
S = [u + v for u, v in zip(s1, s2)]
triplet = np.array([[1, 0, 0, 0], [0, 2**-0.5, 2**-0.5, 0], [0, 0, 0, 1]]).T
for _ in range(5):
    n = rng.standard_normal(3)
    n /= np.linalg.norm(n)
    s1n = sum(n[i]*s1[i] for i in range(3))
    s2n = sum(n[i]*s2[i] for i in range(3))
    direct = sum(s1[i] @ s2[i] for i in range(3)) - 3*s1n @ s2n
    T = identity - 3*np.outer(n, n)
    reduced = sum(T[i, j]*S[i] @ S[j] for i in range(3) for j in range(3)) / 2
    assert np.allclose(direct, reduced, atol=1e-12)
    assert abs(np.trace(triplet.T @ direct @ triplet)) < 1e-12

# --- Geometry and orbitals ---
lattice = 0.357
sigma = 0.05
vacancy_sites = lattice/4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
R = np.linalg.norm(vacancy_sites[1] - vacancy_sites[2])
triangle = vacancy_sites[1:]
axis111 = np.ones(3) / np.sqrt(3)
axis_z = np.array([0.0, 0.0, 1.0])
triangle_pair = wedge(np.array([2, -1, -1])/np.sqrt(6), np.array([0, 1, -1])/np.sqrt(2))
octahedron = R/np.sqrt(2) * np.array(
    [[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0], [0, 0, 1], [0, 0, -1]])
octa_pair = wedge(np.array([-1, -1, -1, -1, 2, 2])/np.sqrt(12),
                  np.array([1, 1, -1, -1, 0, 0])/2)
t2 = np.array([[1, 1, -1, -1], [1, -1, 1, -1], [1, -1, -1, 1]]) / 2
T1_pairs = [wedge(t2[1], t2[2]), wedge(t2[2], t2[0]), wedge(t2[0], t2[1])]

# --- Gaussian damping against quadrature, angles integrated first ---
width = 2*sigma
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(80)
rad_nodes, rad_weights = np.polynomial.legendre.leggauss(240)
for d in (0.06, 0.13, R):
    top = d + 8*width
    rad = (rad_nodes + 1) * top / 2
    density = np.exp(-(rad[:, None]**2 + d*d - 2*d*rad[:, None]*cos_nodes)/width**2)
    density /= np.pi**1.5 * width**3
    angular = 2*np.pi * (density * (1 - 3*cos_nodes**2)) @ cos_weights
    integral = np.sum(rad_weights * angular / rad) * top / 2
    assert abs(integral / lobe_tensor(d*axis_z, sigma)[2, 2] - 1) < 1e-7

# --- Contact density: absent for the triplet, present for a symmetric pair ---
n_t, _, contact_t = matrix_element(triangle, triangle_pair, triangle_pair, sigma)
sym_pair = np.abs(triangle_pair)
n_s, _, contact_s = matrix_element(triangle, sym_pair, sym_pair, sigma)
contact_triplet, contact_symmetric = contact_t/n_t, contact_s/n_s
assert abs(contact_triplet) < 1e-9 * contact_symmetric
assert contact_symmetric > 0.1

# --- Cubic rotations: tensor average and invariance of the pair functions ---
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        m = np.diag(signs) @ identity[list(perm)]
        if np.linalg.det(m) > 0:
            rotations.append(m)
trial = rng.standard_normal((3, 3))
trial = trial + trial.T
averaged = sum(m @ trial @ m.T for m in rotations) / len(rotations)
assert len(rotations) == 24
assert np.allclose(averaged, np.trace(trial)/3*identity, atol=1e-12)


def count_invariant(sites, pair):
    """Rotations that keep the sites, and those that keep the pair up to sign."""
    allowed, kept = 0, 0
    for m in rotations:
        distance = np.linalg.norm((sites @ m.T)[:, None] - sites[None], axis=2)
        if np.max(np.min(distance, axis=1)) > 1e-9:
            continue
        target = np.argmin(distance, axis=1)
        image = np.zeros_like(pair)
        image[np.ix_(target, target)] = pair
        allowed += 1
        kept += np.allclose(image, pair) or np.allclose(image, -pair)
    return allowed, kept


octa_count = count_invariant(octahedron, octa_pair)
T1_count = count_invariant(vacancy_sites, T1_pairs[2])
assert octa_count[0] == octa_count[1] == 24
assert T1_count[0] == 12 and T1_count[1] < 12

# --- Axial D values and the Monte Carlo check from the definition ---
D0 = 0.75 * C / R**3
D_tri = axial_D(triangle, triangle_pair, sigma, axis111)
D_octa_tensor = D_tensor(octahedron, octa_pair, sigma)
D_T1 = axial_D(vacancy_sites, T1_pairs[2], sigma, axis_z)
assert np.max(np.abs(D_octa_tensor)) < 1e-10 * D0
mc_tri = monte_carlo_D(triangle, triangle_pair, sigma, axis111)
mc_octa = monte_carlo_D(octahedron, octa_pair, sigma, axis_z)
mc_T1 = monte_carlo_D(vacancy_sites, T1_pairs[2], sigma, axis_z)
for sampled, formula in ((mc_tri, D_tri), (mc_octa, 0.0), (mc_T1, D_T1)):
    assert sampled[1] < 0.02 * D0                 # sampling error is small
    assert abs(sampled[0] - formula) < 5 * sampled[1]   # statistical tolerance

# --- Levels of the triangle triplet from the individual electron spins ---
T_tri = 2 * D_tensor(triangle, triangle_pair, sigma)
H_pair = sum(T_tri[i, j]*s1[i] @ s2[j] for i in range(3) for j in range(3))
levels = np.linalg.eigvalsh(triplet.T @ H_pair @ triplet)
assert np.allclose(levels, [-2*D_tri/3, D_tri/3, D_tri/3], atol=1e-9)

# --- Point limits: triangle, stretched octahedron, one T1 component ---
narrow = 0.01


def stretched_D(strain, spread):
    return axial_D(octahedron * np.array([1, 1, 1+strain]), octa_pair, spread, axis_z)


assert abs(axial_D(triangle, triangle_pair, narrow, axis111)/D0 - 1) < 1e-8
slope_point = (stretched_D(1e-4, narrow) - stretched_D(-1e-4, narrow)) / 2e-4
assert abs(slope_point/(-D0/2) - 1) < 1e-5
assert abs(axial_D(vacancy_sites, T1_pairs[2], narrow, axis_z)/(-D0/2) - 1) < 1e-8

# --- Complete first-order matrix of the orbitally degenerate triplet ---
spin1 = np.zeros((3, 3, 3), dtype=complex)
for i, j, k in itertools.permutations(range(3)):
    spin1[i, j, k] = -1j * np.linalg.det(identity[[i, j, k]])


def T1_levels(spread):
    norms = [matrix_element(vacancy_sites, p, p, spread)[0] for p in T1_pairs]
    H = np.zeros((9, 9), dtype=complex)
    for k in range(3):
        for m in range(3):
            overlap, T, _ = matrix_element(vacancy_sites, T1_pairs[k], T1_pairs[m], spread)
            assert k == m or abs(overlap) < 1e-12
            block = sum(T[i, j]*spin1[i] @ spin1[j] for i in range(3) for j in range(3))
            H[3*k:3*k+3, 3*m:3*m+3] = C/2 * block / np.sqrt(norms[k]*norms[m])
    assert np.allclose(H, H.conj().T, atol=1e-10)
    return np.linalg.eigvalsh(H)


expected = C/(2*R**3) * np.array([-1, -1, -1, -1, 0.5, 0.5, 0.5, 1.25, 1.25])
assert np.allclose(T1_levels(narrow), expected, atol=1e-7)
nine_levels = T1_levels(sigma)
assert abs(np.sum(nine_levels)) < 1e-9 and np.ptp(nine_levels) > 0.5*D0
mean_T1 = sum(D_tensor(vacancy_sites, p, sigma) for p in T1_pairs) / 3
assert np.max(np.abs(mean_T1)) < 1e-10

# --- Sizes of neglected effects ---
bond = np.linalg.norm(vacancy_sites[0])
D_inward = axial_D(triangle*(1 - 0.02/bond), triangle_pair, sigma, axis111)
D_outward = axial_D(triangle*(1 + 0.01/bond), triangle_pair, sigma, axis111)
outside = 0.15
spin_orbit, gap_eV, temperature = 5.0, 1.0, 300.0
gap = gap_eV * const.e / const.h / 1e9
thermal = const.k * temperature / const.h / 1e9

print(f"coupling constant C/h             {C:.6f} GHz nm^3")
print(f"electron g factor (magnitude)     {g_factor:.6f}")
print(f"lattice constant (rough input)    {lattice:.3f} nm")
print(f"lobe density width sigma (input)  {sigma:.3f} nm")
print(f"site spacing R                    {R:.4f} nm")
print(f"site to vacancy centre            {bond:.4f} nm")
print(f"x = R/(2 sigma)                   {R/(2*sigma):.4f}")
print(f"damping F(x)                      {damping(R/(2*sigma)):.4f}")
print(f"neighbour lobe overlap            {np.exp(-R*R/(8*sigma**2)):.4f}")
print(f"triangle D0, point sites          {D0:.4f} GHz")
print(f"triangle D, Gaussian lobes        {D_tri:.4f} GHz")
print(f"triangle D, Gaussian lobes        {D_tri*1e9*const.h/const.e*1e6:.3f} ueV")
print(f"triangle D, Monte Carlo           {mc_tri[0]:.4f} +- {mc_tri[1]:.4f} GHz")
print("triangle triplet levels           " + " ".join(f"{v:.4f}" for v in levels) + " GHz")
print(f"field D/(g muB)                   {D_tri*1e9*const.h/(g_factor*mu_B)*1e3:.2f} mT")
print(f"contact density, symmetric pair   {contact_symmetric:.3f} nm^-3")
print(f"contact density, triplet          {abs(contact_triplet):.1e} nm^-3")
print(f"octahedron rotations kept         {octa_count[1]} of {octa_count[0]}")
print(f"octahedron largest |D_ij|         {np.max(np.abs(D_octa_tensor)):.1e} GHz")
print(f"octahedron D, Monte Carlo         {mc_octa[0]:.4f} +- {mc_octa[1]:.4f} GHz")
print(f"octahedron D, 0.1 % stretch       {stretched_D(0.001, sigma)*1e3:.3f} MHz")
print(f"octahedron D, 1 % stretch         {stretched_D(0.01, sigma)*1e3:.3f} MHz")
print(f"point-site D, 1 % stretch, linear {-D0*0.01/2*1e3:.3f} MHz")
print(f"3T1 component rotations kept      {T1_count[1]} of {T1_count[0]}")
print(f"3T1 component D, Gaussian lobes   {D_T1:.4f} GHz")
print(f"3T1 component D, Monte Carlo      {mc_T1[0]:.4f} +- {mc_T1[1]:.4f} GHz")
print(f"3T1 component D, point sites      {-D0/2:.4f} GHz")
print(f"3T1 mean tensor, largest |D_ij|   {np.max(np.abs(mean_T1)):.1e} GHz")
print("3T1 levels 1 to 5                 " + " ".join(f"{v:.4f}" for v in nine_levels[:5]) + " GHz")
print("3T1 levels 6 to 9                 " + " ".join(f"{v:.4f}" for v in nine_levels[5:]) + " GHz")
print(f"3T1 total splitting               {np.ptp(nine_levels):.4f} GHz")
for spread in (0.04, 0.06):
    print(f"triangle D at sigma {spread:.2f} nm       "
          f"{axial_D(triangle, triangle_pair, spread, axis111):.4f} GHz")
print(f"triangle D, lobes 0.02 nm inward  {D_inward:.4f} GHz")
print(f"triangle D, lobes 0.01 nm outward {D_outward:.4f} GHz")
print(f"spin share outside cage (assumed) {outside:.2f}")
print(f"triangle D if outside adds zero   {D_tri*(1-outside)**2:.4f} GHz")
print(f"spin-orbit coupling (rough input) {spin_orbit:.1f} GHz")
print(f"excitation gap (rough input)      {gap_eV:.1f} eV")
print(f"spin-orbit squared over gap       {spin_orbit**2/gap*1e6:.1f} kHz")
print(f"dipole D squared over gap         {D_tri**2/gap*1e6:.1f} kHz")
print(f"temperature (input)               {temperature:.0f} K")
print(f"thermal energy kT/h               {thermal:.0f} GHz")
print(f"ratio D/(kT)                      {D_tri/thermal:.2e}")
print("OK")
```

It prints:

```
coupling constant C/h             0.052041 GHz nm^3
electron g factor (magnitude)     2.002319
lattice constant (rough input)    0.357 nm
lobe density width sigma (input)  0.050 nm
site spacing R                    0.2524 nm
site to vacancy centre            0.1546 nm
x = R/(2 sigma)                   2.5244
damping F(x)                      0.9741
neighbour lobe overlap            0.0413
triangle D0, point sites          2.4263 GHz
triangle D, Gaussian lobes        2.2892 GHz
triangle D, Gaussian lobes        9.468 ueV
triangle D, Monte Carlo           2.2893 +- 0.0042 GHz
triangle triplet levels           -1.5262 0.7631 0.7631 GHz
field D/(g muB)                   81.69 mT
contact density, symmetric pair   0.793 nm^-3
contact density, triplet          2.3e-17 nm^-3
octahedron rotations kept         24 of 24
octahedron largest |D_ij|         1.1e-15 GHz
octahedron D, Monte Carlo         -0.0052 +- 0.0062 GHz
octahedron D, 0.1 % stretch       -0.626 MHz
octahedron D, 1 % stretch         -5.990 MHz
point-site D, 1 % stretch, linear -12.132 MHz
3T1 component rotations kept      4 of 12
3T1 component D, Gaussian lobes   -0.9838 GHz
3T1 component D, Monte Carlo      -0.9858 +- 0.0037 GHz
3T1 component D, point sites      -1.2132 GHz
3T1 mean tensor, largest |D_ij|   6.7e-16 GHz
3T1 levels 1 to 5                 -1.6333 -1.4726 -1.4726 -1.4726 0.8167 GHz
3T1 levels 6 to 9                 0.8167 0.8167 1.8005 1.8005 GHz
3T1 total splitting               3.4339 GHz
triangle D at sigma 0.04 nm       2.4064 GHz
triangle D at sigma 0.06 nm       2.0388 GHz
triangle D, lobes 0.02 nm inward  3.2020 GHz
triangle D, lobes 0.01 nm outward 1.9387 GHz
spin share outside cage (assumed) 0.15
triangle D if outside adds zero   1.6540 GHz
spin-orbit coupling (rough input) 5.0 GHz
excitation gap (rough input)      1.0 eV
spin-orbit squared over gap       103.4 kHz
dipole D squared over gap         21.7 kHz
temperature (input)               300 K
thermal energy kT/h               6251 GHz
ratio D/(kT)                      3.66e-04
OK
```
